\section*{Permittivity and interfacial contribution from two high-k films}

\section*{Problem}

Two insulating films of the same high-permittivity (high-k) oxide have been grown by atomic layer deposition on identically prepared substrates. Their physical thicknesses are $t_1=3$ nm and $t_2=7$ nm. Their equivalent oxide thicknesses are $w_1=1.00$ nm and $w_2=1.60$ nm.

The equivalent oxide thickness $w$ of a stack is the thickness of a single layer of relative permittivity 3.9, the conventional value for silicon dioxide, that has the same capacitance per area. Take the semiconductor's own capacitance as already removed from the data.

\begin{enumerate}
\item Show how $w$ depends on the film thickness $t$ when a fixed interfacial region lies in series with the film.
\item Find the relative permittivity $k$ of the film and the interfacial contribution $b$ to $w$. What does $b$ say about the physical thickness of an interlayer?
\item Each $w$ has an independent standard error of 0.02 nm and each $t$ one of 0.10 nm. Find the standard errors of $k$ and $b$.
\item Estimate the effects of charge depth in silicon, of the electric field and of tunnelling, for 1 V across the insulator.
\end{enumerate}

The algebra uses atomic units, in which $4\pi\varepsilon_0=1$ and a layer of thickness $t$ has capacitance per area $C/A=k/(4\pi t)$. Lengths are quoted in nm.

\section*{Hints}

\begin{enumerate}
\item With no free charge inside the insulator, which field quantity is the same in every layer? Write the voltage as a sum over layers.
\item The interface is common to both samples. Combine the two data so that it drops out.
\item A small error in $t$ moves a data point sideways. On a line of known slope, this can be replaced by a vertical error.
\item Silicon between the interface and the mean position of the charge acts as another series layer. For tunnelling, start from the decay of a wave function under a barrier.
\end{enumerate}

\section*{Solution}

\subsection*{1. The straight line}

Let $z$ run across the stack from the positive electrode, which carries charge $\sigma$ per area. The layers are uniform in the plane and respond linearly, so the displacement in layer $j$ is $D=k_jF_j$, where $F_j$ is the electric field. Gauss's law in atomic units gives $D=4\pi\sigma$ just inside the insulator. With no free charge further in, $D$ keeps this value in every layer. The voltage is therefore
\begin{equation}
V=\sum_j F_jt_j=D\sum_j\frac{t_j}{k_j}
=4\pi\sigma\sum_j\frac{t_j}{k_j}.
\end{equation}
Since $C/A=\sigma/V$,
\begin{equation}
\frac{A}{C}=4\pi\sum_j\frac{t_j}{k_j}.
\end{equation}
The equivalent layer has $A/C=4\pi w/3.9$. Equating the two expressions and cancelling $4\pi$ gives
\begin{equation}
w=\sum_j\frac{3.9\,t_j}{k_j}=b+st,\qquad s=\frac{3.9}{k}.
\label{line}
\end{equation}
The term $st$ belongs to the high-k film, and $b$ collects all the other layers. The relation is a straight line in $t$ if $k$ and $b$ are the same for all the films compared.

\subsection*{2. Extraction and meaning}

Write equation (\ref{line}) for both films and subtract:
\begin{equation}
w_2-w_1=(b+st_2)-(b+st_1)=s(t_2-t_1).
\end{equation}
The interface has cancelled. Hence
\begin{equation}
s=\frac{1.60-1.00}{7-3}=0.150,\qquad
k=\frac{3.9}{0.150}=26.0 .
\end{equation}
The first film then gives
\begin{equation}
b=w_1-st_1=1.00-0.150\times3=0.55\ \text{nm}.
\end{equation}
The second film gives $1.60-0.150\times7=0.55$ nm. This checks the arithmetic but not the physical model, because two points always lie on some straight line.

As a test of the series formula, Poisson's equation was solved numerically for 0.55 nm of permittivity 3.9 in series with 3 or 7 nm of permittivity 26. The capacitance, taken from the field energy, returned $w=1.00$ and 1.60 nm. In a second test the stack had 0.8 nm of permittivity 5 and films of permittivity 18, with thicknesses 2 and 6 nm. The extraction recovered $k=18.0$ and $b=0.624$ nm, in agreement with $3.9\times0.8/5$.

The number $b$ is an equivalent thickness. If it comes from one interlayer of permittivity $k_i$ and physical thickness $t_i$, then
\begin{equation}
b=\frac{3.9\,t_i}{k_i}\quad\Longrightarrow\quad t_i=\frac{k_i b}{3.9}.
\end{equation}
For $k_i=3.9$ the interlayer is 0.55 nm thick. For $k_i=5$ it is $5\times0.55/3.9=0.705$ nm thick. Capacitance fixes the ratio $t_i/k_i$ and leaves its two parts undetermined.

The interface also explains why one film is not enough. Treating the whole sample as a single layer of thickness $t$ would assign it the apparent permittivity
\begin{equation}
k_{\rm app}=\frac{3.9\,t}{w}=\frac{3.9\,t}{b+3.9t/k}
=\frac{k}{1+kb/(3.9t)},
\end{equation}
where the last step divides numerator and denominator by $3.9t/k$. The data give 11.7 for the thin film and 17.1 for the thick one. The apparent value approaches $k$ when $t$ is much larger than $kb/3.9=26\times0.55/3.9\approx3.7$ nm. Neither film is in that limit.

In the opposite limit, $t\to0$, equation (\ref{line}) gives $w\to b$. Within this model, thinning the film at a fixed interface cannot bring $w$ below 0.55 nm. The interface already supplies 55\% of $w$ in the 3 nm film, against 34\% in the 7 nm film. The corresponding capacitances, $3.9\,\varepsilon_0/w$ in SI form, are 3.45 and 2.16 $\mu$F/cm$^2$.

\subsection*{3. Standard errors}

Let $\Delta w=w_2-w_1=0.60$ nm and $\Delta t=t_2-t_1=4$ nm. From $k=3.9\,\Delta t/\Delta w$, small errors obey
\begin{equation}
\frac{\delta k}{k}=\frac{\delta(\Delta t)}{\Delta t}
-\frac{\delta(\Delta w)}{\Delta w}.
\end{equation}
A difference of two independent quantities has the sum of their variances. Thus $\Delta w$ has variance $2\sigma_w^2$ and $\Delta t$ has variance $2\sigma_t^2$, so that
\begin{align}
\frac{\sigma_k}{k}
&=\sqrt2\left[\left(\frac{\sigma_w}{\Delta w}\right)^2
+\left(\frac{\sigma_t}{\Delta t}\right)^2\right]^{1/2}\\
&=\sqrt2\left[\left(\frac{0.02}{0.60}\right)^2
+\left(\frac{0.10}{4}\right)^2\right]^{1/2}=0.059 .
\end{align}
The standard error of $k$ is $0.059\times26=1.5$.

For the intercept, insert $s=\Delta w/\Delta t$ into $b=w_1-st_1$ and use a common denominator:
\begin{equation}
b=\frac{w_1(t_2-t_1)-t_1(w_2-w_1)}{\Delta t}
=\frac{t_2w_1-t_1w_2}{\Delta t}.
\end{equation}
If a thickness is recorded too large by $\delta t$, its point lies to the right of the true line. At the recorded thickness it is then too low by $s\,\delta t$. To first order, each vertical error is therefore $\delta w_i-s\,\delta t_i$, and
\begin{equation}
\delta b=\frac{t_2(\delta w_1-s\,\delta t_1)
-t_1(\delta w_2-s\,\delta t_2)}{\Delta t}.
\label{db}
\end{equation}
The four errors are independent, so their squared contributions add:
\begin{align}
\sigma_b&=\frac{\sqrt{t_1^2+t_2^2}}{\Delta t}
\sqrt{\sigma_w^2+s^2\sigma_t^2}\\
&=\frac{\sqrt{9+49}}{4}
\sqrt{0.02^2+(0.15\times0.10)^2}\ \text{nm}=0.048\ \text{nm}.
\end{align}
Thus $k=26.0\pm1.5$ and $b=0.55\pm0.05$ nm. Both formulas are linearized. Random sampling with 400\,000 sets of Gaussian errors gave standard deviations of 1.54 and 0.0477 nm, against 1.53 and 0.0476 nm from the formulas.

The factor $\sqrt{58}/4=1.9$ is the price of extrapolating to zero thickness from films at 3 and 7 nm. A wider spacing reduces it: if $t_2$ grows at fixed $t_1$, the factor tends to one. The common interface and permittivity must then hold over the wider range too.

Rounding alone has a smaller effect. If each $w$ may differ from its stated value by up to 0.005 nm, $k$ lies between 25.6 and 26.4, and $b$ between 0.5375 and 0.5625 nm. An offset $\delta$ common to both thickness readings behaves differently again. It leaves $\Delta t$ and $k$ unchanged, while equation (\ref{db}) gives $\delta b=-s\,\delta$.

\subsection*{4. Effects left out}

\paragraph{Charge in silicon.} Electrons in silicon do not sit at the interface. Take a rough mean depth of 1 nm, equal for both films, and silicon's permittivity as 11.7. The silicon in front of the charge is then a series layer that contributes
\begin{equation}
\frac{3.9}{11.7}\times1\ \text{nm}=0.33\ \text{nm}
\end{equation}
to $w$. If this part were not removed from the data, the extraction would still give $k=26$, but it would give $b=0.88$ nm. The slope is protected as long as the depth is the same in both measurements. Equal charge density is the appropriate condition for that comparison, since equal voltage puts different charges on the two capacitors. A charge sheet is itself a simplification, so 0.33 nm is a size estimate and not a correction to apply.

\paragraph{Field.} Combining $V=D\sum_jt_j/k_j$ with equation (\ref{line}) gives $D=3.9V/w$. An interlayer of permittivity 3.9 and the high-k film therefore carry the fields
\begin{equation}
F_i=\frac{D}{3.9}=\frac{V}{w},\qquad
F_k=\frac{D}{k}=\frac{3.9}{k}\frac{V}{w}.
\end{equation}
Since 1 V/nm is 10 MV/cm, 1 V across the 3 nm sample gives 10 MV/cm in the interlayer and 1.5 MV/cm in the film. For the 7 nm sample the fields are 6.3 and 0.94 MV/cm. Rough breakdown fields are 10 to 15 MV/cm for silicon dioxide and 4 to 5 MV/cm for hafnium oxide. By this guide the interlayer of the thinner sample is closest to its limit, even though the high-k material has the lower breakdown field. The guide is rough, because breakdown fields measured on thicker layers need not hold for an interlayer of about half a nanometre.

\paragraph{Tunnelling.} Let $U(z)$ be the height of the barrier above the electron's energy and $m$ its effective mass. Under the barrier $\psi''=2mU\psi$, so a slowly varying barrier gives a decay rate $\sqrt{2mU}$. Squaring the amplitude gives the leading exponential of the transmission,
\begin{equation}
T\simeq\exp\left[-2\int\sqrt{2mU(z)}\,dz\right].
\end{equation}
Take the interlayer as 0.55 nm of permittivity 3.9. Use rough barriers from silicon of 3.1 eV for this oxide and 1.5 eV for the high-k film, with masses 0.5 and 0.15. These are bulk values, and so thin an oxide may not have the full bulk barrier. They are offsets from silicon's conduction-band edge, so using them as $U$ places the electron at that edge; electrons confined at the interface lie roughly 0.2 to 0.3 eV higher and see correspondingly lower barriers. In the 3 nm sample, the interlayer drops $0.55/1.00$ of the applied 1 V. Its barrier falls linearly from 3.10 to 2.55 eV, and that of the film from 0.95 to 0.50 eV. Over a section of length $L$ in which $U$ falls linearly from $U_a$ to $U_b$, $dz=-L\,dU/(U_a-U_b)$, and so
\begin{equation}
\int\sqrt{2mU}\,dz=\sqrt{2m}\,L\,
\frac{2}{3}\,\frac{U_a^{3/2}-U_b^{3/2}}{U_a-U_b}.
\end{equation}
After conversion to atomic units, the two sections contribute 6.7 and 10.1 to the exponent, and $T=5\times10^{-8}$. For the 7 nm sample $T=1.4\times10^{-14}$.

The exponential omits a prefactor. A numerical solution of the wave equation, with the same heights $U$ above the electron's energy, kinetic energy 0.2 eV and mass 0.916 in silicon and 5 eV and mass 1 in the metal, gave $7\times10^{-8}$ and $1.9\times10^{-14}$. The prefactor is thus of order one for these inputs.

If the charge $(C/A)V$ attempts the barrier at a rate $f$, the leakage current density is $J=(C/A)VfT$. With a rough $f=10^{13}$ s$^{-1}$, the 3 nm sample leaks about 2 A/cm$^2$ and the 7 nm sample about $3\times10^{-7}$ A/cm$^2$. At constant $C$, the leakage conductance is $G=A\,dJ/dV$. Its ratio to the capacitive susceptance at frequency $\nu$ is
\begin{equation}
\frac{G}{2\pi\nu C}=\frac{f}{2\pi\nu}\frac{d(VT)}{dV}.
\end{equation}
At 1 MHz the ratios are about 0.6 and $3\times10^{-7}$. They omit trap-assisted current and depend strongly on the rough inputs. Changing the film's mass from 0.11 to 0.20 takes the ratio from about 2 to 0.1 for the 3 nm sample, and from $8\times10^{-6}$ to $6\times10^{-9}$ for the 7 nm sample. Lowering both barriers by 0.2 eV, to allow for the electrons' energy above the band edge, raises $T$ to $3\times10^{-7}$ and $5\times10^{-13}$ and the ratios to about 4 and $1\times10^{-5}$. The attempt rate of electrons confined at this charge density may be several times $10^{13}$ s$^{-1}$, and currents and ratios scale in proportion. The leakage figures are therefore uncertain by more than an order of magnitude. Throughout these ranges, the concern is the thinner film. If its capacitance were read from the magnitude of the admittance $G+2\pi i\nu C$, a ratio of 0.6 would make it too large by the factor $\sqrt{1+0.6^2}\approx1.2$. The conductive part must therefore be separated, or its share reduced by a lower voltage or a higher frequency.

\section*{Variation 1: a graded film}

\textit{There is no separate interlayer. Instead, the permittivity rises inside the measured film as $k(z)=k-(k-k_s)e^{-z/l}$, where $z$ is now the distance from the substrate, $k=26$, $k_s=6$ and $l=0.30$ nm. What interfacial contribution do films of 3 and 7 nm show?}

Cutting the film into thin layers turns the sum in equation (\ref{line}) into an integral. Separate the part that a uniform film would give:
\begin{equation}
w=\int_0^t\frac{3.9}{k(z)}\,dz
=\frac{3.9\,t}{k}+\int_0^t\left[\frac{3.9}{k(z)}-\frac{3.9}{k}\right]dz .
\end{equation}
The bracket equals $3.9\,[k-k(z)]/[k\,k(z)]$. Put $u=k(z)$. Then $du=(k-k_s)e^{-z/l}dz/l=(k-u)\,dz/l$, so the factor $k-u$ cancels. For $t\gg l$ the upper limit may be set to $u=k$:
\begin{equation}
b=\frac{3.9\,l}{k}\int_{k_s}^{k}\frac{du}{u}
=\frac{3.9\,l}{k}\ln\frac{k}{k_s}.
\end{equation}
The numbers give $b=0.15\times0.30\times\ln(26/6)=0.066$ nm. A numerical solution of Poisson's equation for the two graded films gave the same $b$ and an extracted permittivity of 26.0.

A nonzero intercept therefore does not prove that a distinct interlayer exists. This particular grading is nevertheless too weak to explain 0.55 nm. With the same $k_s$, the formula would require $l=0.55/(0.15\times1.47)\approx2.5$ nm. That is no longer short compared with the 3 nm film, so the formula fails and $w(t)$ would be curved in this range. For $k_s=k$ the intercept vanishes, as it must for a uniform film. For $k_s>k$ it is negative, because the region near the substrate then has a higher permittivity than the bulk.

\section*{Variation 2: films with different permittivities}

\textit{The interface is common, but the 3 nm film has permittivity $k_1=20$. Which $b$ and which permittivity $k_2$ of the 7 nm film reproduce the original data? Would a third film, 5 nm thick, reveal the difference?}

The first sample gives
\begin{equation}
b=1.00-\frac{3.9\times3}{20}=0.415\ \text{nm}.
\end{equation}
The second then requires
\begin{equation}
k_2=\frac{3.9\times7}{1.60-0.415}=23.0 .
\end{equation}
The value 26 found from the slope is higher than both film permittivities. To see why, write $s_i=3.9/k_i$. The slope between the two samples is
\begin{equation}
\frac{s_2t_2-s_1t_1}{t_2-t_1}
=s_2-\frac{t_1}{t_2-t_1}(s_1-s_2).
\end{equation}
If the thinner film has the lower permittivity, $s_1>s_2$. The slope is then smaller than $s_2$, and the extracted permittivity exceeds $k_2$.

For the 5 nm film, the original line predicts $w=0.55+0.75=1.30$ nm. In the alternative, $w=1.39$ nm if this film has the permittivity of the thin one and 1.26 nm if it has that of the thick one. With the errors of part 3, one data point has a vertical error of $\sqrt{0.02^2+0.015^2}=0.025$ nm. The line's midpoint is the mean of two such points, so its error is $0.025/\sqrt2=0.018$ nm. The difference between the new point and the line thus has an error of 0.031 nm. The first deviation, 0.09 nm, is about three times this error. The second, 0.04 nm, is hardly larger than the error, and one additional film would not settle that case.

A third point on the line would support a common permittivity without proving it. For any assumed interfacial contribution $b'$ smaller than all the measured $w$, a permittivity that varies with thickness as $k(t)=3.9t/(b-b'+st)$, with the original $b$ and $s$, gives the same straight line. An independent determination of the interlayer's thickness and permittivity, or of the film's permittivity, would remove this freedom.

The example lies in the regime of hafnium-oxide gate insulators on silicon, for which rough values are $k=20$ to 25 and an interlayer thinner than 1 nm. The extracted 26 is slightly above that range but agrees with its upper end within the standard error of 1.5. The analysis assumes that structure and interface stay the same as the film grows thicker, which two capacitances cannot test. In the alternative worked out here, giving up the common permittivity lowers $b$ by 0.135 nm, nearly three times its standard error. The quoted errors describe measurement scatter and do not cover this uncertainty of the model. The numerical output below lists the main inputs and results.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Film thicknesses: 3.00, 7.00 nm
Equivalent oxide thicknesses: 1.00, 1.60 nm
Reference oxide permittivity: 3.9
Slope dEOT/dt: 0.1500
Extracted permittivity: 26.000
Interfacial contribution b: 0.5500 nm
High-k parts of EOT: 0.450, 1.050 nm
Capacitances: 3.453, 2.158 uF/cm2
Single-layer permittivities: 11.70, 17.06
Interlayer thickness if its k = 5.0: 0.705 nm
Blind test, k and b: 18.000, 0.6240 nm
Grading: surface k 6.0, length 0.30 nm
Grading, extracted k: 26.000
Grading, b from Poisson: 0.0660 nm
Grading, b from formula: 0.0660 nm
Assumed errors, EOT and t: 0.02, 0.10 nm
Error of k, formula and sampling: 1.53, 1.54
Error of b, formula and sampling: 0.0476, 0.0477 nm
Rounding range of k: 25.57 to 26.44
Rounding range of b: 0.5375 to 0.5625 nm
Alternative k, thin and thick film: 20.00, 23.04
Alternative b: 0.4150 nm
Third film thickness: 5.00 nm
Third film EOT, straight line: 1.300 nm
Third film EOT, alternative with thin-film k: 1.390 nm
Third film EOT, alternative with thick-film k: 1.261 nm
Silicon permittivity and charge depth: 11.7, 1.00 nm
Uncorrected silicon: k 26.000, b 0.8833 nm
Added to b by silicon: 0.3333 nm
Voltage across insulator: 1.00 V
Fields, 3 nm film, oxide and high-k: 10.00, 1.50 MV/cm
Fields, 7 nm film, oxide and high-k: 6.25, 0.94 MV/cm
Barriers, oxide and high-k: 3.10, 1.50 eV
Tunnel masses, oxide and high-k: 0.50, 0.15 m_e
Attempt rate: 1.0e+13 1/s
Measuring frequency: 1.0e+06 Hz
Transmission, exponential: 5.1e-08, 1.4e-14
Transmission, wave equation: 7.4e-08, 1.9e-14
Tunnel leakage: 1.8e+00, 2.9e-07 A/cm2
Conductance/susceptance: 5.6e-01, 2.6e-07
\end{verbatim}
